Spin density, pair density and Hartree–Fock error in stretched H2

Q: My objection to the unrestricted treatment of stretched H2 is short. The ground state is a singlet, so its spin density vanishes everywhere. The broken-symmetry solution puts an up spin on one proton and a down spin on the other. It describes a state that does not exist, and whatever energy it gains is gained by accident.

A: Your first statement is right. I use the nonrelativistic Hamiltonian with protons A and B clamped at separation R, real functions, and atomic units in the algebra. A normalised two-electron state with one up and one down electron is

Ψ = [C(r1,r2) α(1)β(2) − C(r2,r1) β(1)α(2)]/√2,  ∫∫ C² = 1

The first argument of C belongs to the up electron. The spin densities are n↑(r) = ∫ C(r,r′)² dr′ and n↓(r) = ∫ C(r′,r)² dr′, with n = n↑ + n↓ and m = n↑ − n↓. The pair density, normalised to N(N−1) = 2, is 2|Ψ|² summed over spins:

P(r,r′) = C(r,r′)² + C(r′,r)²,  P(r,r) = 2 C(r,r)²

The second expression is the on-top pair density. If C is symmetric, the spin factor is αβ − βα, a singlet; if C is antisymmetric, it is αβ + βα, a triplet with S² = 2. The Hamiltonian commutes with r1 ↔ r2, and the lowest eigenfunction of a real Schrödinger operator is nodeless and nondegenerate, so it is symmetric or antisymmetric. An antisymmetric C has a node at r1 = r2. The ground state is therefore symmetric, n↑ = n↓, and m = 0 at every R. The program whose output follows this exchange asserts this at 2 Å by diagonalising without any symmetry restriction. So m is wrong in the broken solution. The question is whether anything else is, and how the determinant that keeps m = 0 compares.

Q: The restricted determinant has the right symmetry. What does it pay for that?

A: Start with a fact about any determinant of spin orbitals χ_i, each purely up or purely down. Its pair density in space-spin coordinates is

Σ_ij [χ_i(x)² χ_j(x′)² − χ_i(x) χ_j(x) χ_j(x′) χ_i(x′)]

Summing over both spins, the first term gives n(r)n(r′). The second survives only when i and j have the same spin σ, and it then equals γσ(r,r′)², with γσ(r,r′) = Σ_i φ_iσ(r) φ_iσ(r′). At r′ = r, γσ = nσ, so

P(r,r) = n² − n↑² − n↓² = 2 n↑ n↓ = (n² − m²)/2

The last step uses (n↑+n↓)² − (n↑−n↓)² = 4n↑n↓. The program tests this on the lithium atom (UHF, cc-pVDZ) by integrating the squared three-electron determinant over the third electron; at 1.0 Å from the nucleus both sides are 1.28357×10⁻⁴ Å⁻⁶. A determinant with m = 0 thus has 2P(r,r)/n² = 1 everywhere. It cannot keep opposite spins apart.

Now let R be large, with a and b the 1s orbitals on A and B and ε = −½ their energy. Drop products ab, which are exponentially small. The doubly occupied orbital is g = (a+b)/√2. An electron in a sees the other proton as a spherical charge sees a distant point, −1/R, so h_gg = ε − 1/R. With g² = (a²+b²)/2, J = (aa|aa) and (aa|bb) = 1/R,

J_gg = ¼[J + J + 2/R] = J/2 + 1/(2R)

E_R = 2(ε − 1/R) + J/2 + 1/(2R) + 1/R = 2ε + J/2 − 1/(2R)

For J, the radial density is 4r²e^(−2r) and the charge inside r is 1 − e^(−2r)(1+2r+2r²). Counting r1 < r2 twice, and using ∫ rᵏ e^(−λr) dr = k!/λ^(k+1),

J = 8 ∫ r e^(−2r) [1 − e^(−2r)(1+2r+2r²)] dr = 8[1/4 − 1/16 − 1/16 − 3/64] = 5/8

The error J/2 is 8.50 eV and does not decay with R. The on-top density is 2g⁴ = (a⁴+b⁴)/2, whose integral is ∫a⁴ = (4/π) ∫ r² e^(−4r) dr = 1/(8π), or 0.2685 Å⁻³. Both come from g(r1)g(r2) containing aa and bb with total weight ½.

Q: You froze the orbital. Relaxation may repair it.

A: It lowers the energy a little and damages the density. Replace a and b by any spherical φ on each centre. The same algebra gives E_R = 2[h_φ + J_φ/4] − 1/(2R). The bracket is the Hartree–Fock energy of a hydrogen atom with half an up and half a down electron in φ. There γσ = φφ′/2, the Hartree energy is J_φ/2, the exchange energy is −½ · 2 · (¼)J_φ, and the sum is h_φ + J_φ/4. Call its minimum E[½,½], and the ordinary atom E[1,0] = E_H.

For the exact functional these two are equal. An equal mixture of an up atom and a down atom has spin populations ½, ½ and energy E_H. No one-electron ensemble lies lower, and a mixture of zero and two electrons costs half the difference between ionisation energy and electron affinity, which is positive (roughly 14 eV against less than 1 eV). That is the constancy condition along the fractional-spin edge of the flat plane. Hartree–Fock violates it by 3.91 eV per atom in cc-pVTZ: 3.59 eV is J_φ/4 and 0.32 eV is the rise of h_φ above E_H.

My numbers are for cc-pVTZ, where E_H = −13.6005 eV against −13.6057 eV in a complete basis. Energies are relative to 2E_H in the basis, and "exact" means full CI in the basis. The atomic calculation gives 2(E[½,½] − E[1,0]) = 7.8176 eV, or 7.8176/27.2114 = 0.287 hartree. At 10 Å the molecule has E_RHF = 7.0975 eV and 1/(2R) = 0.7200 eV, summing to 7.8175 eV. The on-top integral is ∫φ⁴, 0.1679 Å⁻³ from both the atom and the molecule. It is below 0.2685 Å⁻³ because the spurious repulsion spreads φ out. The frozen determinant had the right density a² + b²; the relaxed one has ∫|n − n_FCI| = 0.476 electrons out of 2.

Q: Then show me that breaking the symmetry is more than extra variational freedom that happens to help.

A: Take the two orthonormal orbitals g and u of a minimal basis, where everything is explicit. Let φ↑ = cosθ g + sinθ u, φ↓ = cosθ g − sinθ u, x = sin²θ and C = φ↑(r1) φ↓(r2). Parity gives h_gu = 0, so each electron contributes (1−x)h_g + x h_u. The orbital densities are (1−x)g² + x u² ± 2 cosθ sinθ gu. In their Coulomb repulsion, integrals between an even density and the odd density gu vanish, and the two odd parts give −4x(1−x)K with K = (gu|gu). So

E = 2(1−x)h_g + 2x h_u + (1−x)² J_gg + x² J_uu + 2x(1−x)(J_gu − 2K) + 1/R

Collecting powers, E = A + Bx + Dx² with A = E_R and

B = 2(h_u − h_g) − 2J_gg + 2(J_gu − 2K)

D = J_gg + J_uu − 2(J_gu − 2K)

Since x ≥ 0, the restricted point x = 0 ceases to be a minimum when B < 0, and for D > 0 the minimum is at x* = −B/(2D). At large R, h_u and h_g coincide, g² and u² coincide so that J_gg = J_uu = J_gu, and gu = (a² − b²)/2 gives K = ¼(2J − 2/R) = J/2 − 1/(2R). Then B = −4K, D = 4K, x* = ½, φ↑ = a, φ↓ = b, and

E(x*) = A − B²/(4D) = A − K = 2ε + J/2 − 1/(2R) − J/2 + 1/(2R) = 2ε

The energy gained is exactly the restricted error, including its 1/R tail. In STO-6G at 2 Å, x* = 21.756/(2 × 28.391) = 0.3832, and at 4 Å, x* = 34.772/(2 × 34.978) = 0.4971. The program tests x* and E(x*) against an unconstrained minimisation.

In a full basis, write φ↑,↓ = (1 − κ²/2) g ± δ, with δ = Σ κ_v v over the virtual orbitals and κ² = Σ κ_v². Then φ² = (1−κ²)g² ± 2gδ + δ² to second order, terms linear in δ cancel between the spins, and

ΔE = 2h_δδ − 2κ²(h_gg + J_gg) + 2(gg|δδ) − 4(gδ|gδ)

The Fock operator h + 2J_g − K_g gives ε_g = h_gg + J_gg and Σ ε_v κ_v² = h_δδ + 2(gg|δδ) − (gδ|gδ). Eliminating h_δδ,

ΔE = 2[Σ (ε_v − ε_g) κ_v² − (gg|δδ) − (gδ|gδ)]

The lowest eigenvalue of this quadratic form passes through zero at the Coulson–Fischer point, 1.215 Å in cc-pVTZ. The program asserts that UHF equals RHF 0.06 Å inside that point and lies below it 0.06 Å outside, where the lowering is 0.0297 eV. Near equilibrium nothing is broken.

Q: The energy 2ε is still the energy of a state with the wrong spin. What is that state?

A: A superposition of a singlet and a triplet. Let s = ⟨φ↑|φ↓⟩ and split C = C_S + C_T with

C_S,T = [φ↑(r1)φ↓(r2) ± φ↓(r1)φ↑(r2)]/2

The squared norms are w_S,T = ¼(1 + 1 ± 2s²) = (1 ± s²)/2, and ⟨S²⟩ = 0·w_S + 2w_T = 1 − s². Any spin-free operator O, such as H, n(r) or the pair density, is symmetric under r1 ↔ r2. Relabelling the integration variables turns ⟨C_S|O|C_T⟩ into its own negative, so it vanishes, and

⟨O⟩ = w_S O_S + w_T O_T

where O_S and O_T belong to the normalised parts. The program tests this for H, n and the on-top density P(r,r) at its six distances from 1.5 to 10 Å. The spin density is different. Swapping arguments flips the sign of C_T, so n↑ = ∫(C_S + C_T)² dr′, n↓ = ∫(C_S − C_T)² dr′ and

m(r) = 4 ∫ C_S(r,r′) C_T(r,r′) dr′

The wrong quantity is purely the singlet–triplet cross term, and that term drops out of every spin-free quantity. A spin-free quantity comes out right whenever the two parts carry the exact singlet's value. At large R the parts are (ab ± ba)/√2. Both have energy 2ε and density a² + b², up to terms in the overlap, and the first is the limit of the exact ground state. The agreement is therefore not an accident.

The same formula says when it must fail. Each part lies above the lowest state of its own symmetry, E_S ≥ E_S0 and E_T ≥ E_T0, and w_S + w_T = 1, so

E_U − E_S0 ≥ w_T (E_T0 − E_S0)

At 2 Å, w_T = 0.9031/2 = 0.4516 and the gap is 0.2598 + 0.5670 = 0.8268 eV. The bound is 0.373 eV and the actual error is 0.450 eV. Here are the UHF energy error relative to full CI, its lower bound, and the UHF density error ∫|n − n_FCI| in electrons.

R (Å)   error (eV)   bound (eV)   density
0.74    1.07         0            0.029
1.5     1.18         0.80         0.107
2.0     0.450        0.373        0.125
3.0     0.0260       0.0219       0.0145
4.0     0.0013       0.0009       0.0008

At 1.5 Å the broken solution is further from exact than the unbroken one is at 0.74 Å, although at 1.5 Å it still lies below RHF (−0.63 against −0.13 eV, exact −1.81 eV). The claim I defend is about the limit R → ∞, and in the region of 1.5 to 2 Å it is false.

Q: And in the limit, is the agreement exact or only good?

A: The absolute errors go to zero, and the slowest piece can be derived. The product a(r1)b(r2) has energy 2(ε − 1/R) + 1/R + 1/R = 2ε. It is also self-consistent to all powers of 1/R, since atom B, a proton plus a spherical electron cloud, produces no field at A apart from exponentially small penetration. So E_U = 2ε up to exponentially small terms. The exact state feels the fluctuating interaction. Measure r1 from A and r2 from B, with B at R along z:

V = 1/R − 1/|R − r1| − 1/|R + r2| + 1/|R + r2 − r1|

Expand each term with 1/|R + d| = 1/R − d_z/R² + (3d_z² − d²)/(2R³). The constant and linear terms cancel, and of the quadratic terms only the cross terms of d = r2 − r1 survive:

V = [−6z1z2 + 2 r1·r2]/(2R³) = (x1x2 + y1y2 − 2z1z2)/R³

Its mean over either atom is zero. In second order the three products excite mutually orthogonal pair states, and isotropy makes their sums equal, with weights 1 + 1 + 4:

E_exact = 2ε − C6/R⁶,  C6 = 6 Σ_jk |z_0j|² |z_0k|² / (ω_j + ω_k)

where ω_j are atomic excitation energies. Hence E_U − E_exact → C6/R⁶ at leading order. The atomic sum in this basis gives C6 = 1.2724 eV Å⁶, so 1.272×10⁻⁶ eV at 10 Å; the molecular difference is 1.277×10⁻⁶ eV, and the program asserts agreement within 10%. At shorter R the exact split E_U − E_S0 = w_T(E_T0 − E_S0) + w_S(E_S − E_S0) + w_T(E_T − E_T0) applies. Both parts (ab ± ba)/√2 lack the dispersion of the lowest state of their symmetry, so the last two terms sum to about C6/R⁶. At 6 Å, 1.2724/6⁶ = 2.73×10⁻⁵ eV plus the first term 0.12×10⁻⁵ eV makes 2.85×10⁻⁵ eV of the observed 2.87×10⁻⁵ eV. This basis C6 is only about a third of the physical value, which is roughly 4 eV Å⁶. The cause is the lack of diffuse functions: aug-cc-pVTZ gives 3.89 eV Å⁶. The comparison in cc-pVTZ checks the mechanism, not the size of the real tail. Missing dispersion is a fault of any single determinant and has nothing to do with broken spin.

The first-order correction excites both electrons, so a one-electron operator cannot connect it to ab, and the exact density changes only at second order in V. At 10 Å the UHF density error is 1.5×10⁻⁷ electrons, against 0.476 for RHF.

Q: The on-top density seems the weakest of your three items. Two numbers that both tend to zero always agree.

A: That is partly fair. An antisymmetric C_T vanishes at r1 = r2, so P_T(r,r) = 0 and

P_U(r,r) = 2φ↑²φ↓² = w_S P_S(r,r)

At large R this is 2a²b², exponentially small everywhere, and so is the exact value. The content lies in the scale against which it is small, which is n²/2, the value forced on the restricted determinant. At 3 Å the integrals ∫P(r,r) are 0.154 Å⁻³ for RHF, 5.5×10⁻⁴ for UHF and 7.8×10⁻⁴ for full CI. At the nucleus 2P/n² is 1.0000, 0.0006 and 0.0005. The UHF error is 2.2×10⁻⁴ Å⁻³, about 0.15% of the restricted value, but 29% of the full-CI value in cc-pVTZ and 13% in aug-cc-pVTZ.

In the minimal basis the relative error does not go away, and its limit can be derived. Multiplying out,

C = (1−x) gg − x uu + cosθ sinθ (ug − gu)

The triplet part is the one antisymmetric function the space contains, so E_T is independent of x. The normalised singlet part is cosγ gg − sinγ uu with tanγ = x/(1−x), the same family that contains the full-CI state at some γ0. Put x = ½ − η. Then w_S = (1−x)² + x² = ½ + 2η², and tanγ = (1−2η)/(1+2η) gives γ = π/4 − β with tanβ = 2η. In a two-state problem E_S = E_S0 + Δ sin²(γ − γ0) ≈ E_S0 + 4Δ(η − η0)², where Δ is the splitting of the two singlets. At large R the diagonal energies of gg and uu coincide and their coupling is K, so Δ → 2K, which stays finite. With G = E_T − E_S0,

E_U = E_T − w_S (E_T − E_S) = E_T − (½ + 2η²)[G − 4Δ(η − η0)²]

Setting the derivative to zero at leading order gives −4ηG + 4Δ(η − η0) = 0, so (η − η0)/η = G/Δ, which is exponentially small. In terms of the orthogonalised atomic orbitals ā, b̄ = (g ± u)/√2, and using cosγ − sinγ = √2 sinβ and cosγ + sinγ = √2 cosβ, the singlet amplitude at coincidence is [sinβ (ā² + b̄²) + 2 cosβ āb̄]/√2. The two terms partly cancel, but the cancellation grows only as a power of R while the relative change in β is exponentially small, so the relative change in ∫P_S vanishes too. Thus ∫P_S/∫P_exact → 1 and

∫P_U / ∫P_exact → w_S → ½

STO-6G gives 0.588 at 2 Å and 0.500 at 4 Å, and the program asserts the latter. In cc-pVTZ the triplet part depends on the orbitals and the argument does not carry over. The ratio is 1.91 at 0.74 Å, 1.77 at 1.5 Å, 1.02 at 2 Å, 0.71 at 3 Å and 0.64 at 4 Å, with no limit derived or tested. The near-equality at 2 Å is a crossing and no sign of special accuracy. Two cautions apply to these figures: a finite smooth basis has no electron–electron cusp, so the full-CI on-top values are basis values, and at stretched distances they change markedly with diffuse functions. In aug-cc-pVTZ the ratio is 1.08 at 2 Å, 0.87 at 3 Å and 0.87 at 4 Å.

There is a local failure too. Inversion through the midpoint maps φ↑ to φ↓, so m = 0 there and 2P_U/n² = 1 by the determinant formula. For (ab + ba)/√2 at a point where a = b, P = 2(√2 a²)² = 4a⁴ and n² = (2a²)², so 2P/n² = 2 if the overlap is neglected, and 1.79 at 3 Å with it. Full CI at 3 Å gives 1.64 in cc-pVTZ, but this value is far from converged: it is 1.14 in aug-cc-pVTZ, 0.93 in aug-cc-pVQZ, and 0.31 when an aug-cc-pVTZ hydrogen set is added at the midpoint. The cc-pVTZ value is therefore no evidence that the true singlet has an enhanced on-top density there. Both P and n are small there.

Q: All of this is Hartree–Fock, which is exact for a one-electron atom. In spin-density functional theory n↑ and n↓ are supposed to be the physical spin densities, and a wrong m is a failure of the theory's own promise.

A: Energies first. With a local or semilocal functional and neutral spherical fragments, the electron–proton cross terms give −2/R, the Hartree cross term +1/R and the protons +1/R, which sum to zero. The exchange–correlation integral splits into one piece per atom, since each point sees only the nearer atom's density. So UKS tends to 2E[1,0] and RKS to 2E[½,½] of the same functional. The −1/(2R) of RHF has no counterpart; it came from the A–B cross terms of γσ², weight ½ per spin, in −½Σσ∫∫γσ²/r12. The program asserts both limits at 10 Å. For LSD (Slater exchange with PW92 correlation), UKS gives 1.1660 eV against 1.1659 eV for two atoms, and RKS 2.9767 against 2.9765 eV. For PBE the pairs are 0.0105 and 0.0104 eV, and 2.2556 and 2.2555 eV. "Right energy" for UKS thus means right up to the functional's error on two free atoms, 1.17 eV for LSD and 0.01 eV for PBE relative to 2E_H. RKS adds the violation of the constancy condition, 1.81 and 2.25 eV.

On the promise, one consistent reading is that these functionals need not be understood as predicting m at all. In LSD,

E_xc = ∫ n ε_xc(n, ζ) dr,  ζ = m/n

Flipping every spin of a uniform gas leaves its energy unchanged, so ε_xc is even in ζ at each point separately. The Kohn–Sham determinant has on-top density P₀ = 2n↑n↓ = n²(1 − ζ²)/2, so

ζ² = 1 − 2P₀/n²

and E_xc is a functional of n and P₀. For the UHF densities at 2 Å, evaluation from the spin densities and from (n, P₀) both give −15.72132 eV, as asserted. The UKS problem can then be written as a minimisation over determinants Φ of

⟨Φ|T|Φ⟩ + ∫ v n + U[n] + E_xc[n, P₀]

with v the nuclear potential and U the Hartree energy. It is the same function of the same orbitals, so it has the same minimum, and m appears nowhere in it. The outputs are E, n and an on-top density; n↑ and n↓ are the two roots (n/2)(1 ± |ζ|) that encode n and P₀. For the interacting on-top density the local estimate is that of a uniform gas, P₀ times the finite opposite-spin pair-distribution function at contact. That factor matters near equilibrium, where the bare determinant's on-top integral is about twice the full-CI one (1.91 times in cc-pVTZ), and it is irrelevant in the limit, where P₀ vanishes. For PBE the integrand is likewise unchanged by a local swap of the two spin labels together with their gradients, but I have not tested that case. Nor have I shown that an exact functional of n and an on-top density exists; the rewriting is a statement about these approximations.

Q: A relabelling proves nothing unless the exact singlet, read the same way, agrees.

A: It can be read that way. Take n and P from full CI, which has m = 0, and define |ζ| = √(1 − 2P/n²). At the nucleus at 3 Å this gives 0.9998, against the UHF |m|/n of 0.9997. The singlet looks fully polarised in this variable because an electron found on A has no second electron with it, which is also the situation in a fully polarised one-electron density. At 10 Å the LSD E_xc is −15.7954 eV from the UHF spin densities and −15.7954 eV from the full-CI pair (n, P), with |ζ| set to zero where 2P/n² exceeds 1. From the true spin densities n↑ = n↓ = n/2 it is −13.8313 eV, higher by 1.9641 eV. The program asserts the equality to 10⁻⁴ hartree and that the gap exceeds 0.5 eV. On this common density all other energy terms agree in the limit, so the self-consistent RKS–UKS difference of 1.8107 eV differs from 1.9641 eV only through relaxation: the restricted solution gains 0.15 eV more than the unrestricted one. LSD fed the correct m sees an unpolarised gas in which opposite spins can meet; fed the broken m it sees the correct absence of a partner.

The translation needs care with the basis. At the midpoint at 3 Å the cc-pVTZ value 2P/n² = 1.64 would need ζ² = −0.64, which no pair of real spin densities supplies. That excess over 1 is a basis artefact: the ratio is 0.93 in aug-cc-pVQZ and 0.31 in aug-cc-pVTZ with added midpoint functions, and no negative ζ² is needed there. At 10 Å such regions carry too little density to show in the digits above.

Q: Then what is left of my objection?

A: Everything that concerns spin itself. At 10 Å, ∫|m| is 2.000 where the exact value is 0, and ⟨S²⟩ is 1.0000 where the exact value is 0. A property computed from m, such as a hyperfine coupling at one proton, would be spurious. Even the spin correlation between the atoms is only partly right. With one electron on each atom, S² = ¾ + ¾ + 2 S_A·S_B, so the singlet has ⟨S_A·S_B⟩ = −¾ and the determinant −¼. The z part, −¼, is common to both, since in each the spins along z are opposite; the transverse part, −½, is absent from the determinant. The exact agreement of UHF also relies on the fragments being one-electron atoms. For larger fragments, a broken determinant that separates into the fragments' own determinants tends to the sum of the fragment energies in the same method, with their errors.

Q: So I should use the broken solution for the dissociation limit of the energy and density, distrust its energy below about 3 Å, equilibrium included, and not report its spin density as an observable.

A: Yes, and read its ζ² as 1 − 2P₀/n², a local measure of how rarely two electrons are found at the same point, accurate at large R on the scale of n²/2 near the nuclei, but not to be relied on at the midpoint, and not near equilibrium, where ζ = 0 everywhere while the determinant's on-top integral is about twice the full-CI one (1.91 times in cc-pVTZ, 2.06 times in cc-pVQZ).

Computed values

The program is published apart. Its output:

```
1 hartree = 27.2114 eV, 1 bohr = 0.52918 A; basis cc-pVTZ unless stated
Li UHF/cc-pVDZ r=1.0 A: P quadrature 1.28357e-04, (n^2-m^2)/2 1.28357e-04 A^-6
exact 1s: J/2 = 8.5036 eV, frozen restricted int P = 0.2685 A^-3
H atom: basis -13.6005 eV, complete basis -13.6057 eV, basis J/2 8.5045 eV
HF 2(E[1/2,1/2]-E[1,0]) = 7.8176 eV, int n_half^2 = 0.1679 A^-3
STO-6G R=2.0 A: B=-21.756 eV, D=28.391 eV, x*=0.3832, intP UHF/FCI=0.5878
STO-6G R=4.0 A: B=-34.772 eV, D=34.978 eV, x*=0.4971, intP UHF/FCI=0.5001
Coulson-Fischer R = 1.215 A; E_RHF-E_UHF 0.06 A beyond it = 0.0297 eV
R=2 A LSD Exc of UHF: from spin densities -15.72132, from (n,P) -15.72132 eV
R=3 A 2P/n^2 at nucleus: RHF 1.0000 UHF 0.0006 FCI 0.0005
R=3 A 2P/n^2 at midpoint: RHF 1.0000 UHF 1.0000 FCI 1.6361
R=3 A nucleus |zeta|: UHF 0.9997, from FCI (n,P) 0.9998
R(A)  E-2E_H (eV): RHF  UHF  FCI singlet  FCI triplet | <S^2> UHF
 0.74   -3.62859   -3.62859   -4.69975    6.00614 | 0.0000
 1.50   -0.12747   -0.62826   -1.81088    0.96527 | 0.5776
 2.00    2.02604   -0.11666   -0.56696    0.25983 | 0.9031
 3.00    4.56750   -0.00412   -0.03010    0.01390 | 0.9948
 4.00    5.74789   -0.00021   -0.00151    0.00029 | 0.9997
 6.00    6.60444   -0.00000   -0.00003   -0.00003 | 1.0000
10.00    7.09751    0.00000   -0.00000   -0.00000 | 1.0000
R(A)  E_UHF-E_FCI, wT*gap (eV) | int|n-n_FCI| RHF, UHF | int|m| UHF (electrons)
 0.74 1.071e+00 2.377e-15 | 2.864e-02 2.864e-02 | 0.0000
 1.50 1.183e+00 8.017e-01 | 2.130e-01 1.074e-01 | 1.3983
 2.00 4.503e-01 3.734e-01 | 4.252e-01 1.246e-01 | 1.8145
 3.00 2.598e-02 2.189e-02 | 5.881e-01 1.450e-02 | 1.9717
 4.00 1.295e-03 9.011e-04 | 5.387e-01 8.442e-04 | 1.9950
 6.00 2.874e-05 1.187e-06 | 4.797e-01 4.440e-06 | 1.9999
10.00 1.277e-06 1.813e-14 | 4.757e-01 1.542e-07 | 1.9999
R(A)  int P(r,r) (A^-3): RHF  UHF  FCI | UHF/FCI
 0.74 5.838e-01 5.838e-01 3.050e-01 | 1.914
 1.50 2.382e-01 1.075e-01 6.079e-02 | 1.769
 2.00 1.797e-01 1.783e-02 1.755e-02 | 1.016
 3.00 1.539e-01 5.521e-04 7.752e-04 | 0.712
 4.00 1.593e-01 1.801e-05 2.821e-05 | 0.638
 6.00 1.674e-01 9.166e-09 1.562e-08
10.00 1.679e-01 7.206e-18 1.217e-17
R=10 A: 1/(2R) = 0.7200 eV, E_RHF-2E_H+1/(2R) = 7.8175 eV
basis C6 = 1.2724 eV A^6, C6/R^6 = 1.272e-06 eV at 10 A
R=10 A LSD Exc (eV): UHF spins -15.7954, FCI (n,P) -15.7954, FCI m=0 -13.8313
LSD E-2E_H (eV): UKS 1.1660, two atoms [1,0] 1.1659
LSD E-2E_H (eV): RKS 2.9767, two atoms [1/2,1/2] 2.9765
LSD RKS-UKS at 10 A = 1.8107 eV
PBE E-2E_H (eV): UKS 0.0105, two atoms [1,0] 0.0104
PBE E-2E_H (eV): RKS 2.2556, two atoms [1/2,1/2] 2.2555
PBE RKS-UKS at 10 A = 2.2451 eV
success
```
